Resolved shear stress on a slip system, and how large it can get

Student: A straight metal line on a chip is a single crystal of magnesium, and it is pulled along its length. Slip happens on the basal plane. Which stress drives it?

Lecturer: The shear stress on that plane along the slip direction. Let n be the unit normal of the slip plane and s the unit slip direction. Since s lies in the plane, s·n = 0. Tension counts as positive, and σᵢⱼ is the i component of the force per area on a face with outward normal eⱼ. The claims are:

(1) τ = s·σ·n = σ : P, with P = ½(s⊗n + n⊗s).
(2) For uniaxial stress σ along a unit vector l, τ = σ cos φ cos λ, with cos φ = l·n and cos λ = l·s.
(3) Adding a hydrostatic pressure p leaves τ unchanged.
(4) |τ| ≤ ½(σ₁ − σ₃), where σ₁ ≥ σ₂ ≥ σ₃ are the principal stresses. In the uniaxial case |τ| ≤ ½|σ|.

The colon means the sum over i and j of products of equal components. The product m = cos φ cos λ is the Schmid factor.

Student: Two cosines, each as large as 1, and the product stops at one half? I want to see that proved, and by more than one method.

Lecturer: Then first we balance forces. Afterwards we start again from work.

FIRST DERIVATION: BALANCE OF FORCES AND MOMENTS

Lecturer: Start with the line. Its cross-section has area A, its sides are free, and a force F pulls along l, so σ = F/A. Cut it along a slip plane, choosing the sign of n so that cos φ > 0. How large is the cut?

Student: The cross-section is the projection of the cut along l, so the cut has area A/cos φ.

Lecturer: And the part beyond the cut is in equilibrium, so the cut transmits the whole force F. Its component along s is F cos λ. Divide by the area:

τ = F cos λ / (A/cos φ) = σ cos φ cos λ.

One cosine comes from projecting the force, the other from the area of the cut. If cos φ = 0, the plane is parallel to the line. A thin slab next to a free side then carries no force across that plane, and in a uniform stress the same holds for every parallel plane. So τ = 0, as the formula says.

Student: That is one load. A line may be squeezed from the side as well. Where does the general formula come from?

Lecturer: From a small tetrahedron. Three of its faces are perpendicular to the coordinate axes, and the fourth has outward normal n and area S. Take the components of n positive first. The face perpendicular to eⱼ has area nⱼS and outward normal −eⱼ. By Newton's third law the force per area on it is minus the one for eⱼ, so its i component is −σᵢⱼ. If t is the force per area on the slanted face, the balance reads

tᵢ S − Σⱼ σᵢⱼ nⱼ S + (terms proportional to volume) = 0.

Student: You can't just drop the volume terms. Gravity is there, and the piece may accelerate.

Lecturer: Divide by S and shrink the tetrahedron. Volume over area is proportional to its height, so for finite body forces and accelerations those terms go to zero. What stays is tᵢ = Σⱼ σᵢⱼ nⱼ, or t = σ·n. For a negative nⱼ, reverse that axis, and two signs change together. For a zero nⱼ, use the continuity of t in n. The component along s is

τ = s·t = s·σ·n.

Student: Claim (1) also has the symmetric tensor P in it. With s·σ·n you have s⊗n, which isn't symmetric.

Lecturer: For that we need moments. Take a cube of edge a. The pair of faces with normals ±x carries y forces that form a couple σ_yx a³ about the z axis. The faces with normals ±y give −σ_xy a³. Without body couples, the remaining terms, from stress gradients, body forces and rotational inertia, shrink at least as a⁴. Divide by a³ and let a go to zero: σ_yx = σ_xy. The other pairs follow in the same way. So σ is symmetric, s·σ·n = n·σ·s, and the mean of the two is σ : P.

Student: And pressure?

Lecturer: A pressure p adds −p I to the stress, with I the unit tensor. The added shear is −p s·I·n = −p s·n = 0. The force that pressure puts on the plane is perpendicular to it.

Student: Now the one half. I could take φ = 0 to make the first cosine 1.

Lecturer: Then l is along n, and l·s = 0. The two cosines are components of one unit vector on two perpendicular axes. Add the third axis, k = s × n, and Pythagoras gives

cos²φ + cos²λ + (l·k)² = 1.

From (|cos φ| − |cos λ|)² ≥ 0 we get

|cos φ cos λ| ≤ ½(cos²φ + cos²λ) ≤ ½.

Equality needs both steps to be equalities: l·k = 0 and |cos φ| = |cos λ|. So l lies in the plane spanned by s and n, at π/4 to both of those lines.

Student: That covers uniaxial stress. Claim (4) speaks of any stress.

Lecturer: Use the freedom we have just found. A multiple of I adds no shear, so subtract the midpoint of the extreme principal stresses:

σ′ = σ − ½(σ₁ + σ₃) I.

The principal values of σ′ lie between −½(σ₁ − σ₃) and +½(σ₁ − σ₃). So σ′ acting on a unit vector gives a vector no longer than ½(σ₁ − σ₃), and its component along s is no longer than that:

|τ| = |s·σ′·n| ≤ ½(σ₁ − σ₃).

With s = (e₁ + e₃)/√2 and n = (e₁ − e₃)/√2 along the principal axes, τ equals the bound, so it can't be lowered. All four claims are proved.

SECOND DERIVATION: VIRTUAL WORK

Student: If the second derivation quotes t = σ·n, it isn't a second derivation.

Lecturer: It won't. Forget the tetrahedron. Now the stress is defined by work: σ is the symmetric tensor for which a body in uniform stress and in equilibrium satisfies

work of the surface forces = V σ : δε

for every small uniform virtual displacement gradient. Here V is the volume and δε the symmetric part of that gradient. The antisymmetric part is a rigid rotation, which costs no work in equilibrium.

Student: And τ? You have to define it as the same physical quantity as before.

Lecturer: It is: the force per area along s on a face with outward normal n. Cut out a rectangular block with edges along s, n and k = s × n. Its height along n is h, and its top face has area S. Give it the displacement of slip,

u = γ y s, with y = n·x,

where y is zero on the bottom face and γ is a small shear. What work do the surface forces do?

Student: The bottom doesn't move. The top moves by γh along s, which gives τ S γ h. But the side faces move too, and they carry forces I know nothing about.

Lecturer: You know enough. The stress is uniform, so opposite side faces carry opposite forces per area. At equal height y they also have equal displacements. Their work cancels in pairs, and the total is τ γ S h = τ γ V.

On the other side of the work equation, the gradient of u is γ s⊗n, and its symmetric part is δε = γP. Hence

τ γ V = V γ σ : P, so τ = σ : P.

Since σ is symmetric, this equals s·σ·n.

Student: Is this σ the same tensor as the one in the first derivation?

Lecturer: Yes. Put s = eᵢ and n = eⱼ with i ≠ j: τ is then σᵢⱼ, the shear force per area on that face. For a diagonal component, stretch a block along eᵢ with one end fixed. The sides cancel in pairs again, and the moving end gives the normal force per area. Component by component the two tensors agree.

Now the pulled line, as a straight rod of length L. For a uniform gradient H, matching points on its two ends move apart by L H·l. The end forces do the work F L l·H·l = F L l·δε·l, and the sides are free. With V = A L,

σ : δε = (F/A) l·δε·l for every δε.

So the stress tensor is (F/A) l⊗l, and

τ = σ l·P·l = σ (l·s)(l·n) = σ cos φ cos λ.

Student: Can I picture l·P·l without the tensor?

Lecturer: It is a stretch. Slip γ turns the vector l into l + γ (l·n) s. The squared length becomes 1 + 2γ (l·n)(l·s) + γ² (l·n)². To first order in γ, the line lengthens by the fraction γ cos φ cos λ. The Schmid factor is therefore the elongation per unit of slip, and the tension does work through that elongation.

Student: Then pressure should do work through a volume change.

Lecturer: And slip has none to first order: the trace of P is s·n = 0. So −p I : P = −p tr P = 0, which is claim (3).

For the bound, introduce the two diagonals

a = (s + n)/√2 and b = (s − n)/√2.

They are perpendicular unit vectors. Multiply out a⊗a − b⊗b: the terms s⊗s and n⊗n cancel, and s⊗n + n⊗s remains. Thus

P = ½(a⊗a − b⊗b).

Slip stretches the crystal along a and shortens it along b by the same amount. The eigenvalues of P are ½, 0 and −½. Insert this in τ = σ : P:

τ = ½(a·σ·a − b·σ·b).

Student: So the shear stress is half a difference of two normal stresses.

Lecturer: Along any unit vector the normal stress lies between σ₃ and σ₁. The difference therefore lies between −(σ₁ − σ₃) and σ₁ − σ₃, and |τ| ≤ ½(σ₁ − σ₃). For the pulled line,

m = ½[(l·a)² − (l·b)²],

and each square lies between 0 and 1, so |m| ≤ ½. The value +½ needs l along ±a, and −½ needs l along ±b. Those are the lines at π/4 found before.

WHAT EACH ROUTE ASSUMES

Student: Which of the two asks for less?

Lecturer: They ask for different things.

The first route assumes balance of force and of moment, contact forces given by a continuous stress field, finite body forces and accelerations, and no body couples. With those premises t = σ·n holds at a point, so the stress may vary from place to place and the body may accelerate. The short argument with the cut line needs uniform uniaxial stress and equilibrium. No work or energy enters.

The second route assumes equilibrium, uniform stress in the test block, and the work equation with a symmetric σ. It needs small displacements, because it keeps terms of first order in γ. It doesn't need the tetrahedron, and it gives the meaning of m as an elongation.

Both take s and n as perpendicular unit vectors in the present geometry of the crystal. Neither uses a law between stress and strain.

MAGNESIUM: TILTING THE c AXIS

Student: Back to the line, then. What does the tilt of the crystal do?

Lecturer: For basal slip, n is along the c axis. Let θ be the angle between c and the line, so φ = θ. The part of l in the basal plane has length sin θ. If ψ is the angle between that part and s, then cos λ = sin θ cos ψ, and

m = sin θ cos θ cos ψ = ½ sin 2θ cos ψ.

Student: If c lies along the line, the plane is pulled as hard as it can be, and yet m = 0?

Lecturer: The plane is pulled open, without shear. With c across the line, θ = π/2, the tension acts within the plane, and no force crosses it. In between, m peaks at θ = π/4.

Student: There are three slip directions in the basal plane. Which ψ do I use?

Lecturer: We take them as the three a axes, as lines π/3 apart. One of them is then within π/6 of the projected tension, so the best |cos ψ| is between √3/2 and 1. The largest Schmid factor at a given tilt lies between (√3/4) |sin 2θ| and ½ |sin 2θ|.

For numbers, assume a tension of 20 MPa in the line. Assume also that basal slip starts when |τ| reaches a critical value of 12 MPa. Both are parameters of the model. With ψ = 0:

Tilt θ | m | τ in MPa | tension to start slip, in MPa
15° | 0.250 | 5.00 | 48.0
30° | 0.433 | 8.66 | 27.7
45° | 0.500 | 10.0 | 24.0
60° | 0.433 | 8.66 | 27.7
75° | 0.250 | 5.00 | 48.0

Student: At the assumed tension no row reaches the critical value. Could a tilt between the rows do it?

Lecturer: The bound answers that without a search. No tilt gives more than σ/2 = 10.0 MPa, which is below the critical value. Basal slip in this model needs a tension of at least twice the critical stress, 24.0 MPa.

Student: You haven't used anything about magnesium except its basal plane and the slip directions in it.

Lecturer: The stress formula needs nothing more. The elastic response does. In a hexagonal crystal, shear between c and a basal direction obeys τ = C₄₄ γₑ, where γₑ is the elastic shear angle. The compiled room-temperature value is C₄₄ = 16.35 GPa (Blaschke). At a tilt of 30° and ψ = 0 the assumed tension gives γₑ = 5.30 × 10⁻⁴.

Student: Here is my real objection. Magnesium is anisotropic. Under pressure the c and a axes shorten by different amounts, so a square drawn obliquely in the crystal gets sheared. How can pressure have no shear stress?

Lecturer: You are right about the strain. Let us compute it. With equal strains ε_a in the basal plane and ε_c along c, pressure p requires

(C₁₁ + C₁₂) ε_a + C₁₃ ε_c = −p,
2C₁₃ ε_a + C₃₃ ε_c = −p.

The solution is

ε_a = −p (C₃₃ − C₁₃)/D,
ε_c = −p (C₁₁ + C₁₂ − 2C₁₃)/D,
D = C₃₃(C₁₁ + C₁₂) − 2C₁₃².

The same compilation lists C₁₁ = 59.5, C₁₂ = 26.12, C₁₃ = 21.805 and C₃₃ = 61.55 GPa at room temperature. For an assumed pressure of 0.2 GPa, linear elasticity gives ε_a = −0.00184 and ε_c = −0.00195. The c axis shortens more. On a plane halfway between the c axis and the basal plane, the shear angle has magnitude |ε_c − ε_a| = 1.05 × 10⁻⁴.

Student: So there is shear strain on that plane.

Lecturer: And no shear stress, because the stress is −p I and s·n = 0. In an anisotropic crystal one can occur without the other. On the basal plane even the shear strain vanishes here, since c and a are principal axes of the strain.

THE SAME FORMULA WITH TWELVE SLIP SYSTEMS

Student: If the line were an fcc metal, there would be many planes. Does one of them reach one half?

Lecturer: That depends on the line direction. Take a model fcc metal that slips on {111} planes along ⟨110⟩ directions. For integer vectors N, S and Λ along n, s and l,

|m| = |N·Λ| |S·Λ| / (√6 |Λ|²),

because |N| = √3 and |S| = √2.

For Λ = [001], |N·Λ| = 1 on every plane, and |S·Λ| is 0 or 1. The maximum is 1/√6 = 0.408.

For Λ = [111], the plane (111) has N·Λ = 3, but its slip directions are perpendicular to Λ. On the other three planes |N·Λ| = 1, and the largest |S·Λ| is 2. The maximum is 2/(3√6) = 0.272.

For Λ = [123], go plane by plane and take the best direction on each:

(111) with [-1 0 1]: 6 × 2 = 12
(-1 1 1) with [101]: 4 × 4 = 16
(1 -1 1) with [011]: 2 × 5 = 10
(1 1 -1): 0

With |Λ|² = 14 the maximum is 16/(14√6) = 0.467.

Student: All three are below one half. Is the bound out of reach for fcc?

Lecturer: No. Choose any one of the twelve systems and point the line along s + n. Then l is at π/4 to both, and m = ½. The three directions we tried don't bisect any such pair, so they stay below.